Two-level defects in a nitride layer: saturation, χ⁽³⁾ and a lost complex conjugate

MODEL AND CONVENTIONS

My system is a model: a transparent nitride layer that holds identical two-level defects with a transition at a vacuum wavelength of 780 nm. The defect density N = 10¹⁶ cm⁻³, the transition dipole μ = 5 debye, the population lifetime T₁ = 1 ns, the coherence time T₂ = 10 ps and the real host index n₀ = 2 are assumed parameters. All dipoles are parallel to the linearly polarised field. The field that acts on a defect is taken to be the macroscopic field in the layer. Every defect has the same transition frequency ω₀, and the excited level e decays to the ground level g, which holds the whole population in the dark.

The real field is

E(t) = ℰ exp(−iωt) + c.c., with ℰ real and positive.

Its peak value is therefore 2ℰ, and the intensity of a travelling wave in the host is I = 2n₀ε₀cℰ². The polarisation of the defects follows the same convention: P(t) = P_ω exp(−iωt) + c.c., with P_ω = ε₀χℰ. The detuning is Δ = ω − ω₀, and I write x = ΔT₂. By χ⁽³⁾ I mean the degenerate response at ω, for one linear polarisation.

My working point is Δ = 0.5 ps⁻¹, above resonance, so x = 5.00. The intensity inside the layer is I = 200 W/cm².

WRONG ATTEMPT (the result W6 is false; the faults are in W3 and W5)

I write σ for the slowly varying coherence, ρ_eg = σ exp(−iωt), and w = ρ_ee − ρ_gg for the inversion. The steady Bloch equations give

(W1) σ = (μℰT₂/ħ)(−w)(i − x)/(1 + x²)

(W2) w = −(1 + x²)/(1 + x² + Ω²T₁T₂)

For the Rabi frequency I put dipole times field amplitude over ħ:

(W3) Ω = μℰ/ħ

Since P_ω = Nμσ, the susceptibility becomes

(W4) χ = a (i − x)/(1 + x² + μ²ℰ²T₁T₂/ħ²), with a = Nμ²T₂/(ε₀ħ).

I expand to first order in ℰ² and read off the cubic coefficient from

(W5) P_ω = ε₀(χ⁽¹⁾ + χ⁽³⁾ℰ²)ℰ

This gives

(W6) χ⁽³⁾ = [Nμ⁴T₁T₂²/(ε₀ħ³)] (x − i)/(1 + x²)²  (wrong)

I then use the relation n₂ = 3 Re χ⁽³⁾/(4n₀²ε₀c), where the index changes by n₂I. At my working point the attempt returns n₂ = 3.89 × 10⁻⁸ cm²/W, which is wrong. The sign and the dependence on detuning give no warning, because both faults are constant factors.

THE SYMPTOM

I test the attempt with an energy balance on resonance, x = 0. The cycle average of E dP/dt is the power that the field delivers per volume:

Q = 2ω₀ε₀ Im χ ℰ² = 2Nω₀μ²ℰ²T₂/[ħ(1 + Ω²T₁T₂)].

In the steady state this power has to leave through the decay of the excited level. Its population is (1 + w)/2, so W2 gives the loss

R = Nħω₀(1 + w)/(2T₁) = Nħω₀Ω²T₂/[2(1 + Ω²T₁T₂)].

The ratio is

Q/R = 4(μℰ/ħ)²/Ω².

With W3 this ratio is four, whatever the intensity. The defects would take up four times the energy they give off, while their state stays constant. That cannot be a steady state.

A second comparison exposes W5. To first order in χ, the relation n² = n₀² + χ gives an index change of Re δχ/(2n₀), where δχ is the part of χ that the light induces. According to W5, δχ = χ⁽³⁾ℰ², so the index changes by Re χ⁽³⁾ ℰ²/(2n₀). The n₂ relation with I = 2n₀ε₀cℰ² gives 3 Re χ⁽³⁾ ℰ²/(2n₀) instead. The attempt thus predicts two index changes for the same light, and they differ by a factor of three.

THE FAULTY LINE

The first faulty line is W3, and W5 repeats its mistake. In both I treated ℰ exp(−iωt) as if it were the whole field and dropped the complex conjugate.

In W3 the amplitude should be the peak of the real field, which is 2ℰ. The energy balance says the same: Q = R requires Ω = 2μℰ/ħ.

In W5 the cubic polarisation is ε₀χ⁽³⁾E(t)³, written here for an instantaneous response to fix the counting. The cube of the real field contains

[ℰ exp(−iωt) + c.c.]³ = 3ℰ³ exp(−iωt) + ℰ³ exp(−3iωt) + c.c.

Three products contribute at ω, one for each choice of the factor that supplies the conjugate. The definition for the dispersive response keeps this count, and the n₂ relation relies on it.

MENDED DERIVATION

I start from the Hamiltonian ħω₀|e⟩⟨e| − μE(t)(|e⟩⟨g| + |g⟩⟨e|). In the frame that rotates at ω, I keep the terms that do not oscillate at 2ω. This rotating-wave step assumes that |Δ|, the Rabi frequency and the relaxation rates are all much smaller than ω₀. The remaining coupling is −μℰ, half of the peak energy 2μℰ. I therefore define

(M1) Ω = 2μℰ/ħ

so that the coupling is −ħΩ/2. The commutator with the density matrix, plus relaxation, gives

(M2) dσ/dt = (iΔ − 1/T₂)σ − (iΩ/2)w

(M3) dw/dt = 2(Im σ)Ω − (w + 1)/T₁

I set both derivatives to zero. Equation M2 yields

σ = (ΩT₂/2)(−w)(i − x)/(1 + x²).

Its imaginary part goes into M3:

w + 1 = −w Ω²T₁T₂/(1 + x²).

Solving for w returns W2, now with a defined Ω, and the coherence is

(M4) σ = (ΩT₂/2)(i − x)/(1 + x² + Ω²T₁T₂).

With P_ω = Nμσ and μΩ/(2ℰ) = μ²/ħ, the susceptibility is

(M5) χ = a (i − x)/(1 + x² + 4μ²ℰ²T₁T₂/ħ²).

The prefactor a is the one in W4. The linear response of the attempt was right, so a check of χ⁽¹⁾ alone would have missed the fault.

Next I introduce the saturation parameter

s = Ω²T₁T₂/(1 + x²).

Then χ = χ⁽¹⁾/(1 + s), with χ⁽¹⁾ = a(i − x)/(1 + x²). The first-order change is −sχ⁽¹⁾, and the full change is −sχ⁽¹⁾/(1 + s). The first-order term thus exceeds the full change by the fraction s.

The properly counted definition is

(M6) P_ω = ε₀(χ⁽¹⁾ + 3χ⁽³⁾ℰ²)ℰ

Equating 3χ⁽³⁾ℰ² with −sχ⁽¹⁾ gives

(M7) χ⁽³⁾ = [4Nμ⁴T₁T₂²/(3ε₀ħ³)] (x − i)/(1 + x²)²

The real part has the sign of x. Above resonance the defects lower the index in weak light, because Re χ⁽¹⁾ is negative there. Saturation removes part of this reduction, so the index rises with intensity and n₂ is positive. Below resonance both signs are reversed. The imaginary part is negative at every detuning, which means that absorption falls as the light grows stronger.

The nonlinear index follows to first order in the defect density:

(M8) n₂ = 3 Re χ⁽³⁾/(4n₀²ε₀c) = [Nμ⁴T₁T₂²/(n₀²ε₀²cħ³)] x/(1 + x²)²

For |x| much larger than 1, the last factor tends to 1/x³, so n₂ falls as 1/Δ³ as long as the rotating-wave condition holds. From my working point to twice the detuning, M8 changes n₂ by a factor of 0.133, close to the limiting value of one eighth.

I repeat the count with the other common convention, E(t) = E₀ cos ωt, where E₀ = 2ℰ. The Rabi frequency is then μE₀/ħ without a factor of two, and the cubic term in the susceptibility is (3/4)χ⁽³⁾E₀². Since s contains μ²E₀²/ħ², equating (3/4)χ⁽³⁾E₀² with −sχ⁽¹⁾ gives M7 again. Line W3 had taken its form from this convention and its amplitude from the first.

The energy balance also closes. With M1, Q equals R.

SIZE OF THE ERROR IN THE MODEL LAYER

The two faults act in opposite directions. The Rabi frequency is too small by a factor of two, so the cubic term is too small by a factor of four. The factor of three missing from the definition makes χ⁽³⁾ too large by the same factor. Together they leave three quarters of the right value.

At x = 5.00 the values of n₂ in cm²/W are:

Mended, M8: 5.19 × 10⁻⁸
Both faults, W6: 3.89 × 10⁻⁸ (three quarters of the mended value)
Rabi fault alone: 1.30 × 10⁻⁸ (a quarter)
Definition fault alone: 1.56 × 10⁻⁷ (three times)

Mending one fault and leaving the other would have made the answer worse. With W3 corrected and W5 kept, the error grows from a quarter of the right value to twice the right value.

At I = 200 W/cm² the mended index change is n₂I = 1.04 × 10⁻⁵. The attempt gives 7.79 × 10⁻⁶. For comparison, I insert M5 without expansion into n = √(n₀² + χ) and subtract the weak-light index. The real part of the difference is 1.03 × 10⁻⁵, which differs from n₂I by the fraction 0.0065. The saturation parameter here is s = 0.00725.

The cancellation does not protect the saturation intensity, defined by s = 1:

I_s = n₀ε₀cħ²(1 + x²)/(2μ²T₁T₂).

At my detuning it is 2.76 × 10⁴ W/cm². With W3 it comes out as 1.10 × 10⁵ W/cm², four times too high, since the definition of χ⁽³⁾ does not enter.

For a measurable quantity I take one forward pass through a layer of thickness L = 2000 nm, an assumed value. The linear absorption exponent ω Im χ⁽¹⁾ L/(n₀c) is 0.00923, so I hold the intensity constant along the path. The nonlinear phase ωn₂IL/c is 167 µrad in the mended calculation and 125 µrad in the attempt. The attempt misses 41.8 µrad, a quarter of the phase.

These numbers belong to the model layer. The ratios of the faulty to the mended values of n₂ and I_s contain none of its parameters, so they carry over to every system that meets the premises above.